# Density matrix, projector and inverse factors in a nonorthogonal basis: test program

```python
"""
Result under test, for a nonorthogonal real basis with overlap matrix S:
  P = C C^T (C: the N lowest solutions of H C = S C eps, C^T S C = I) obeys
  P S P = P and Tr(P S) = N; P S is the orthogonal projector on the occupied
  space, acting on coefficients; and P = Z Q Z^T for every SQUARE Z with
  Z^T S Z = I, where Q projects on the N lowest eigenvectors of K = Z^T H Z,
  provided there is a gap above level N.
N counts occupied spatial orbitals. Energies are in hartree.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, dft


def density_from_factor(Z, H, n_occ):
    """Return P, Q and K obtained through the inverse factor Z."""
    K = Z.T @ H @ Z
    K = 0.5 * (K + K.T)
    Y = np.linalg.eigh(K)[1][:, :n_occ]
    Q = Y @ Y.T
    return Z @ Q @ Z.T, Q, K


def inverse_factors(S, rng):
    """Four different square matrices Z with Z^T S Z = I."""
    s, V = np.linalg.eigh(S)
    lowdin = (V / np.sqrt(s)) @ V.T
    rotation = np.linalg.qr(rng.normal(size=S.shape))[0]
    return {"Lowdin": lowdin,
            "Cholesky": np.linalg.inv(np.linalg.cholesky(S)).T,
            "canonical": V / np.sqrt(s),
            "rotated": lowdin @ rotation}


def biggest(A):
    return np.max(np.abs(A))


def show(label, A, unit="dimensionless"):
    rows = ["[" + ", ".join(f"{x + 0.0:.6f}" for x in row) + "]"
            for row in np.atleast_2d(A)]
    print(f"{label} = {' '.join(rows)} ({unit})")


rng = np.random.default_rng(7)

# ---------- two-function model ----------
S = np.array([[1.0, 0.6], [0.6, 1.0]])
H = np.array([[-1.0, -0.84], [-0.84, -0.776]])
factors = inverse_factors(S, rng)


def energy_quotient(angle):
    c = np.array([np.cos(angle), np.sin(angle)])
    return (c @ H @ c) / (c @ S @ c)


# Reference by direct minimization: no inverse factor, no eigensolver.
best = minimize_scalar(energy_quotient, bounds=(0.0, np.pi / 2),
                       method="bounded", options={"xatol": 1e-10})
c_occ = np.array([np.cos(best.x), np.sin(best.x)])
c_occ = c_occ / np.sqrt(c_occ @ S @ c_occ)
P_min = np.outer(c_occ, c_occ)

print("MODEL: two functions, one occupied orbital")
show("S", S)
show("H", H, "hartree")
levels = eigh(H, S, eigvals_only=True)
show("orbital energies", levels, "hartree")
results = {}
for name, Z in factors.items():
    assert biggest(Z.T @ S @ Z - np.eye(2)) < 1e-12
    results[name] = density_from_factor(Z, H, 1)
    # The bounded minimizer locates the angle only to about 1e-8.
    assert biggest(results[name][0] - P_min) < 1e-6
for name in ("Lowdin", "Cholesky"):
    show(f"Z {name}", factors[name])
    show(f"K {name}", results[name][2], "hartree")
    show(f"Q {name}", results[name][1])
    show(f"P {name}", results[name][0])
assert biggest(results["Lowdin"][1] - results["Cholesky"][1]) > 0.01
P = results["Cholesky"][0]
show("occupied coefficients from minimization", c_occ)
show("PS", P @ S)
show("P squared", P @ P)
print(f"Tr(PS) = {np.trace(P @ S):.6f}, Tr(P) = {np.trace(P):.6f} (dimensionless)")
print(f"Tr(PH) = {np.trace(P @ H):.6f} hartree")
assert abs(np.trace(P @ H) - best.fun) < 1e-10

first = np.array([1.0, 0.0])
projected = P @ S @ first
remainder = first - projected
assert abs(c_occ @ S @ remainder) < 1e-6
show("projection of function 1, coefficients", projected)
show("remainder, coefficients", remainder)
print(f"squared norms: projection {projected @ S @ projected:.6f}, "
      f"remainder {remainder @ S @ remainder:.6f} (dimensionless)")

# Two misuses that still pass the idempotency and trace tests.
Z_short = np.array([[1.0], [0.0]])
P_short = density_from_factor(Z_short, H, 1)[0]
Z_chol = factors["Cholesky"]
P_mixed = Z_chol @ results["Lowdin"][1] @ Z_chol.T
for label, wrong in (("one-column Z", P_short),
                     ("Lowdin Q with Cholesky Z", P_mixed)):
    assert biggest(wrong @ S @ wrong - wrong) < 1e-12
    assert abs(np.trace(wrong @ S) - 1) < 1e-12
    assert biggest(wrong - P) > 0.01
    assert np.trace(wrong @ H) > np.trace(P @ H) + 1e-4
    show(f"wrong P, {label}", wrong)
    print(f"  its Tr(PH) = {np.trace(wrong @ H):.6f} hartree")

# ---------- water, RHF/6-31G ----------
bond, angle_deg = 0.96, 104.5
half = np.radians(angle_deg) / 2
x, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (x, 0, z)], ["H", (-x, 0, z)]],
            unit="Angstrom", basis="6-31g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
total_energy = mf.kernel()
assert mf.converged
S = mol.intor("int1e_ovlp")
F = mf.get_fock()
n, N = S.shape[0], mol.nelectron // 2
eps, C = eigh(F, S)
C = C[:, :N]
gap = eps[N] - eps[N - 1]
assert gap > 0.1

# Reference without any Z: contour integral of the generalized resolvent.
center = 0.5 * (eps[0] + eps[N - 1])
radius = 0.5 * (eps[N - 1] - eps[0]) + 0.5 * gap
n_points = 2000
phase = np.exp(2j * np.pi * (np.arange(n_points) + 0.5) / n_points)
nodes = center + radius * phase
resolvents = np.linalg.inv(nodes[:, None, None] * S - F)
P_contour = np.einsum("k,kij->ij", radius * phase, resolvents).real / n_points

print("WATER: RHF/6-31G")
print(f"bond length = {bond:.2f} angstrom, angle = {angle_deg:.1f} degrees")
print(f"basis functions n = {n}, occupied orbitals N = {N}")
print(f"RHF total energy = {total_energy:.6f} hartree")
print(f"HOMO = {eps[N-1]:.6f}, LUMO = {eps[N]:.6f}, gap = {gap:.6f} hartree")
s_values = np.linalg.eigvalsh(S)
print(f"overlap eigenvalues: min {s_values[0]:.6f}, max {s_values[-1]:.6f}")

factors = inverse_factors(S, rng)
Q_lowdin = density_from_factor(factors["Lowdin"], F, N)[1]
for name, Z in factors.items():
    assert biggest(Z.T @ S @ Z - np.eye(n)) < 1e-10
    assert biggest(Z @ Z.T - np.linalg.inv(S)) < 1e-9
    U = np.linalg.solve(factors["Lowdin"], Z)
    assert biggest(U.T @ U - np.eye(n)) < 1e-10
    P_Z, Q_Z, _ = density_from_factor(Z, F, N)
    assert biggest(P_Z - P_contour) < 1e-9
    if name != "Lowdin":
        assert biggest(Q_Z - Q_lowdin) > 0.01
    print(f"{name}: max|P - P_contour| = {biggest(P_Z - P_contour):.1e}, "
          f"max|Q - Q_Lowdin| = {biggest(Q_Z - Q_lowdin):.4f}")

P = density_from_factor(factors["Cholesky"], F, N)[0]
# The SCF density agrees only to the SCF convergence of the orbitals.
assert biggest(P - mf.make_rdm1() / 2) < 1e-5
assert biggest(P @ S @ P - P) < 1e-10
assert abs(np.trace(P @ S) - N) < 1e-10
assert biggest(P @ P - P) > 0.01
assert biggest(P @ S - (P @ S).T) > 0.01
assert biggest(S @ (P @ S) - (P @ S).T @ S) < 1e-10
ps_values = np.sort(np.linalg.eigvals(P @ S).real)
assert biggest(ps_values - np.r_[np.zeros(n - N), np.ones(N)]) < 1e-8
print(f"max|PSP - P| = {biggest(P @ S @ P - P):.1e}, "
      f"max|PP - P| = {biggest(P @ P - P):.4f}")
print(f"Tr(PS) = {np.trace(P @ S):.8f}, Tr(P) = {np.trace(P):.6f}")
print(f"max|PS - (PS)^T| = {biggest(P @ S - (P @ S).T):.4f}")

# Real-space checks; the tolerance is that of the molecular grid.
grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.prune = None
grid.build()
basis_values = dft.numint.eval_ao(mol, grid.coords)
weights = grid.weights
density = np.einsum("gi,ij,gj->g", basis_values, P, basis_values, optimize=True)
integral = weights @ density
assert abs(integral - N) < 1e-4
print(f"integral of the density of P on the grid = {integral:.6f}")

trial = rng.uniform(-1, 1, n)
orbitals = basis_values @ C
weighted = orbitals * weights[:, None]
amplitudes = np.linalg.solve(weighted.T @ orbitals,
                             weighted.T @ (basis_values @ trial))
fit_error = biggest(C @ amplitudes - P @ S @ trial)
assert fit_error < 1e-4
print(f"least-squares fit versus PS on a random function: {fit_error:.1e}")

# Rectangular factor: the direction of smallest overlap eigenvalue is dropped.
Z_short = factors["canonical"][:, 1:]
assert biggest(Z_short.T @ S @ Z_short - np.eye(n - 1)) < 1e-10
P_short = density_from_factor(Z_short, F, N)[0]
rise = np.trace(P_short @ F) - np.trace(P @ F)
assert biggest(P_short @ S @ P_short - P_short) < 1e-10
assert abs(np.trace(P_short @ S) - N) < 1e-10
assert biggest(P_short - P) > 1e-4 and rise > 0
print(f"Z with one column dropped: max|P change| = {biggest(P_short - P):.4f}, "
      f"Tr(PF) rises by {rise:.6f} hartree")

print("all tests passed")
```

Printed output:

```
MODEL: two functions, one occupied orbital
S = [1.000000, 0.600000] [0.600000, 1.000000] (dimensionless)
H = [-1.000000, -0.840000] [-0.840000, -0.776000] (hartree)
orbital energies = [-1.100000, -0.100000] (hartree)
Z Lowdin = [1.185854, -0.395285] [-0.395285, 1.185854] (dimensionless)
K Lowdin = [-0.740000, -0.480000] [-0.480000, -0.460000] (hartree)
Q Lowdin = [0.640000, 0.480000] [0.480000, 0.360000] (dimensionless)
P Lowdin = [0.506250, 0.281250] [0.281250, 0.156250] (dimensionless)
Z Cholesky = [1.000000, -0.750000] [0.000000, 1.250000] (dimensionless)
K Cholesky = [-1.000000, -0.300000] [-0.300000, -0.200000] (hartree)
Q Cholesky = [0.900000, 0.300000] [0.300000, 0.100000] (dimensionless)
P Cholesky = [0.506250, 0.281250] [0.281250, 0.156250] (dimensionless)
occupied coefficients from minimization = [0.711512, 0.395285] (dimensionless)
PS = [0.675000, 0.585000] [0.375000, 0.325000] (dimensionless)
P squared = [0.335391, 0.186328] [0.186328, 0.103516] (dimensionless)
Tr(PS) = 1.000000, Tr(P) = 0.662500 (dimensionless)
Tr(PH) = -1.100000 hartree
projection of function 1, coefficients = [0.675000, 0.375000] (dimensionless)
remainder, coefficients = [0.325000, -0.375000] (dimensionless)
squared norms: projection 0.900000, remainder 0.100000 (dimensionless)
wrong P, one-column Z = [1.000000, 0.000000] [0.000000, 0.000000] (dimensionless)
  its Tr(PH) = -1.000000 hartree
wrong P, Lowdin Q with Cholesky Z = [0.122500, 0.262500] [0.262500, 0.562500] (dimensionless)
  its Tr(PH) = -1.000000 hartree
WATER: RHF/6-31G
bond length = 0.96 angstrom, angle = 104.5 degrees
basis functions n = 13, occupied orbitals N = 5
RHF total energy = -75.983940 hartree
HOMO = -0.501236, LUMO = 0.203128, gap = 0.704364 hartree
overlap eigenvalues: min 0.068137, max 3.440199
Lowdin: max|P - P_contour| = 3.8e-15, max|Q - Q_Lowdin| = 0.0000
Cholesky: max|P - P_contour| = 2.9e-15, max|Q - Q_Lowdin| = 0.4034
canonical: max|P - P_contour| = 3.2e-15, max|Q - Q_Lowdin| = 0.9928
rotated: max|P - P_contour| = 3.3e-15, max|Q - Q_Lowdin| = 0.6041
max|PSP - P| = 1.6e-15, max|PP - P| = 0.1352
Tr(PS) = 5.00000000, Tr(P) = 3.364287
max|PS - (PS)^T| = 0.2986
integral of the density of P on the grid = 5.000000
least-squares fit versus PS on a random function: 4.6e-08
Z with one column dropped: max|P change| = 0.1820, Tr(PF) rises by 0.009968 hartree
all tests passed
```
